# Square-law saturation current of a gradual-channel thin-film transistor

A thin-film transistor has a channel that runs from the source at \(x=0\) to the drain at \(x=L\), with width \(W\). An insulator of thickness \(d\) and relative permittivity \(\kappa\) separates the channel from a flat gate. Electrons carry the current. The source is grounded, the gate is at \(V_G\), and the drain is at \(V_D\ge 0\). Mobile electrons appear when the gate exceeds the local channel potential by the threshold \(V_T\). The gate overdrive is \(U=V_G-V_T>0\).

The algebra uses atomic units, in which \(e=\hbar=1\), so a voltage is also an energy. Numbers are given in eV and angstrom, and currents in eV/\(\hbar\). The current \(I\) is counted as a positive magnitude: electrons move from source to drain, and the conventional current in the channel runs the other way.

The model assumes a long channel, \(L\gg d\), a conducting sheet much thinner than the insulator, a constant mobility \(\mu\), ideal contacts and no gate leakage. All charge added above threshold is mobile, and the electric field above the sheet is neglected.

The numerical example takes round parameters for no particular material: \(\kappa=4\), \(d=1000\) Å, \(L=10^5\) Å, \(W=10^6\) Å, \(\mu=60\) Å\(^2/\hbar\), \(V_G=6\) eV and \(V_T=1\) eV, hence \(U=5\) eV.

## (a) From local charge to current

**Find the electron density at a point where the channel potential is \(V(x)\). Then find the drift current as a function of \(V_D\), as long as electrons are present along the whole channel.**

**Solution.** When \(V(x)\) changes little over a distance \(d\), each short piece of channel acts as a parallel-plate capacitor. This is the gradual-channel approximation. The voltage that produces mobile charge is the local overdrive

\[
u(x)=V_G-V_T-V(x)=U-V(x).
\]

It adds a field \(u/d\) in the insulator. Gauss's law in atomic units relates this field to the sheet density \(n\) by \(\kappa u/d=4\pi n\), because no field is assumed above the sheet. Therefore

\[
n(x)=C\,[U-V(x)],\qquad C=\frac{\kappa}{4\pi d}.
\]

The potential rises toward the drain, so electrons are pulled toward positive \(x\) with speed \(\mu\,dV/dx\). The charge crossing the width \(W\) per unit time is

\[
I=W\mu n\frac{dV}{dx}=W\mu C\,(U-V)\frac{dV}{dx}.
\]

In steady state no charge accumulates, and none leaks away, so \(I\) has the same value at every \(x\). Multiply by \(dx\) and integrate from source to drain, with \(V(0)=0\) and \(V(L)=V_D\):

\[
I\int_0^L dx=W\mu C\int_0^{V_D}(U-V)\,dV .
\]

The left side is \(IL\), and the right integral is \(UV_D-V_D^2/2\). Hence

\[
I=\frac{W\mu C}{L}\left(UV_D-\frac{V_D^2}{2}\right).
\]

The density at the drain is \(C(U-V_D)\), so the derivation holds for \(0\le V_D<U\), with \(V_D=U\) as its limit.

For \(V_D\ll U\) the quadratic term is negligible, and the channel is a resistor of conductance \(W\mu CU/L\). The quadratic term lowers the current below this ohmic value by the fraction \(V_D/(2U)\), because the average overdrive along the potential drop is \(U-V_D/2\).

For the example, \(\kappa/(4\pi d)=3.18\times10^{-4}\) Å\(^{-1}\). Setting \(e^2=1\) makes one hartree times one bohr, about 14.4 eV Å, equal to one. Dividing by it gives \(C=2.21\times10^{-5}\) eV\(^{-1}\) Å\(^{-2}\). The source density is \(CU=1.11\times10^{-4}\) Å\(^{-2}\), and the prefactor is

\[
\frac{W\mu C}{L}=10\times60\times2.21\times10^{-5}=0.01326\ \frac{1}{\mathrm{eV}\,\hbar}.
\]

The numerical output prints a surplus factor "eV" in the unit of this prefactor; the unit given here is the correct one. Multiplying by an energy squared gives a current in eV/\(\hbar\). At \(V_D=1\) eV,

\[
I=0.01326\times(5-0.5)=0.0597\ \mathrm{eV}/\hbar,
\]

which is 10% below the ohmic value, as \(V_D/(2U)=0.1\) requires.

The formula was tested at \(V_D=1\), 2.5 and 4 eV by integrating the differential equation along \(x\) and adjusting \(I\) until the required drain voltage was reached. The currents agree to all printed digits.

## (b) Drain voltage equal to the overdrive

**Find the drain voltage at which the current stops rising, and the current there.**

**Solution.** Differentiate the result of (a) at fixed \(U\):

\[
\frac{dI}{dV_D}=\frac{W\mu C}{L}(U-V_D).
\]

The slope is positive for \(V_D<U\) and vanishes at \(V_D=U\). It is proportional to the density at the drain end, which vanishes at the same voltage. Inserting \(V_D=U\) gives

\[
I_{\rm sat}=\frac{W\mu C}{L}\left(U^2-\frac{U^2}{2}\right)
=\frac{W\mu C}{2L}\,(V_G-V_T)^2 .
\]

One factor of \(U\) comes from the amount of charge and the other from the voltage that drives it. The factor \(1/2\) appears because the overdrive falls from \(U\) to zero along the channel, with average \(U/2\) over the potential drop.

In the example,

\[
I_{\rm sat}=0.01326\times\frac{25}{2}=0.166\ \mathrm{eV}/\hbar,
\]

or 40.4 microampere. At \(V_D=4\) eV the current is already 0.159 eV/\(\hbar\). Completing the square shows why so little is missing:

\[
UV_D-\frac{V_D^2}{2}=\frac{U^2}{2}-\frac{(U-V_D)^2}{2},
\qquad
\frac{I}{I_{\rm sat}}=1-\left(1-\frac{V_D}{U}\right)^2 .
\]

With \(V_D/U=0.8\) the missing fraction is \(0.2^2=4\%\).

## (c) The channel at saturation, and the falling branch

**Find \(u(x)\) when \(I=I_{\rm sat}\). What happens if a larger current is imposed? Does the formula of (a) describe the current for \(V_D>U\)?**

**Solution.** Since \(u=U-V\), we have \(dV/dx=-du/dx\), and the drift equation becomes \(I=-W\mu C\,u\,du/dx\). Integrate from the source, where \(u=U\), to a point \(x\):

\[
Ix=\frac{W\mu C}{2}\left[U^2-u(x)^2\right].
\]

Divide by \(I_{\rm sat}L=W\mu CU^2/2\) and solve for the positive root:

\[
u(x)=U\sqrt{1-\frac{I}{I_{\rm sat}}\frac{x}{L}} .
\]

At \(I=I_{\rm sat}\) this is \(u=U\sqrt{1-x/L}\). Halfway along the channel \(u=3.54\) eV, and at \(x=0.75L\) it is 2.5 eV, half its source value. The field is

\[
\frac{dV}{dx}=-\frac{du}{dx}=\frac{U}{2L}\frac{1}{\sqrt{1-x/L}} .
\]

It starts at \(U/(2L)=2.5\times10^{-5}\) eV/Å and diverges at the drain, because a vanishing density must carry the same current.

If \(I>I_{\rm sat}\), the square root reaches zero at \(x=L\,I_{\rm sat}/I<L\). The channel runs out of electrons before the drain, so drift in this model cannot carry more than \(I_{\rm sat}\) over the full length. For \(I=1.25\,I_{\rm sat}\) the end lies at \(0.8L\). Numerical integration confirms this position. It also confirms that doubling \(U\) while quadrupling the current puts the end back at \(x=L\), which is the square law. The printed positions lie about \(10^{-6}\) below these values because the integration stops when \(u\) is one thousandth of its source value, and \(u^2\) is then \(10^{-6}\) of its initial value.

For \(V_D>U\) the parabola of (a) falls again. At \(V_D=7.5\) eV it gives 0.124 eV/\(\hbar\), the same as at 2.5 eV, since the parabola is symmetric about \(U\). This branch must be rejected: it comes from integrating \(U-V\) through negative values, which means a negative number of electrons.

Rejecting the falling branch does not yet prove that the current stays constant. The drift model has no solution with electrons everywhere when \(V_D>U\). Something left out of it must act where the density becomes small.

## (d) Where the local capacitor fails

**Still neglecting the field above the sheet, find the leading correction to \(n=Cu\) caused by the variation of \(u\) along the channel. How close to the drain can the saturation profile be trusted?**

**Solution.** Place the gate at \(y=0\) and the sheet at \(y=d\). Let \(\varphi(x,y)\) be the magnitude of the potential difference from the gate, after subtraction of the uniform part present at threshold. The subtraction is allowed because Laplace's equation is linear. Then

\[
\frac{\partial^2\varphi}{\partial x^2}+\frac{\partial^2\varphi}{\partial y^2}=0,\qquad
\varphi(x,0)=0,\qquad \varphi(x,d)=u(x).
\]

For slowly varying \(u\), try

\[
\varphi=\frac{y}{d}\,u(x)+a(y)\,u''(x)+\dots
\]

The terms proportional to \(u''\) cancel if \(a''(y)=-y/d\). The boundary values require \(a(0)=a(d)=0\). Integrating twice and fixing the constants gives

\[
a(y)=-\frac{y^3}{6d}+\frac{dy}{6},\qquad
a'(d)=-\frac d2+\frac d6=-\frac d3 .
\]

The field at the sheet is therefore \(u/d-(d/3)u''\), and Gauss's law gives

\[
n=C\left(u-\frac{d^2}{3}u''+\dots\right).
\]

Let \(\ell=L-x\) be the distance from the drain. At saturation \(u=U\sqrt{\ell/L}\), which is proportional to \(\ell^{1/2}\). Differentiating twice multiplies it by \(\tfrac12\left(-\tfrac12\right)\ell^{-2}\), so \(u''=-u/(4\ell^2)\). Relative to \(Cu\), the correction is

\[
\frac{n-Cu}{Cu}\simeq\frac{d^2}{12\,\ell^2}.
\]

This was tested against a two-dimensional numerical solution of Laplace's equation with the square-root profile imposed on the sheet, for a short channel with \(L=10d\). At \(\ell=5d\) the numerical correction is 0.00337 and the formula gives 0.00333. At \(\ell=7d\) both round to 0.0017. The test concerns the field in the insulator for a given profile; it does not include the field above the sheet.

At \(\ell=d\) the leading term is 8%. Closer in, the expansion itself can no longer be trusted. At \(V_D=U\), and judged by the field in the insulator alone, the local capacitor thus becomes unreliable within about one insulator thickness of the drain. In the example this is a fraction \(d/L=0.01\) of the channel. For \(V_D\) well above \(U\) the region is wider even with the insulator field alone. A simple estimate keeps the square-root profile up to the drain and lets the potential step there to \(V_D=7.5\) eV. For this imposed profile the correction at \(\ell=d\) is about 32%, compared with 9% at \(V_D=U\). The true profile must follow from drift and Laplace's equation together, which is not attempted here. The neglected field above the sheet can widen the region further.

The effect on the current can be bounded. Suppose the drift equation and the local capacitor hold from the source up to a distance \(\ell\) from the drain, whatever happens beyond. The integral in (c), taken to \(x=L-\ell\), gives

\[
I(L-\ell)=\frac{W\mu C}{2}\left[U^2-u(L-\ell)^2\right]\le\frac{W\mu C}{2}U^2,
\qquad
I\le\frac{I_{\rm sat}}{1-\ell/L}.
\]

If the local capacitor is good enough up to \(\ell=d\), the drift current can exceed \(I_{\rm sat}\) by at most about 1%. This applies for \(V_D\) near \(U\). The region of two-dimensional field lengthens as \(V_D\) rises, so the bound loosens and the current can keep rising slowly. For a region of length \(5d\) the bound allows an excess of about 5%. This matters most in short channels.

## (e) Diffusion and the current beyond the overdrive

**Keep the local capacitor, but add diffusion at thermal energy \(T\), with the Einstein relation \(D=\mu T\) of a nondegenerate electron gas. Take the source density to be \(CU\). Find the current for every \(V_D\ge0\).**

**Solution.** Diffusion carries electrons from high to low density, hence also toward the drain:

\[
I=W\left(\mu n\frac{dV}{dx}-\mu T\frac{dn}{dx}\right).
\]

Here \(V(x)\) is the electrostatic potential in the channel, with \(V(0)=0\). Write \(q=n/C=U-V\), so that \(dV/dx=-dq/dx\) and \(dn/dx=C\,dq/dx\). Then

\[
I=-W\mu C\,(q+T)\frac{dq}{dx}.
\]

Integrate from \(q=U\) at the source to \(q=q_D\) at the drain:

\[
I=\frac{W\mu C}{L}\left[\frac{U^2-q_D^2}{2}+T(U-q_D)\right].
\]

It remains to relate \(q_D\) to the applied voltage. A voltmeter between the contacts measures the difference of their Fermi levels, which includes the effect of density as well as electrostatic potential. Define \(\Phi\) by writing the whole current as \(I=W\mu n\,d\Phi/dx\). Comparison with the drift-diffusion equation gives

\[
\frac{d\Phi}{dx}=\frac{dV}{dx}-\frac{T}{n}\frac{dn}{dx}.
\]

With no current, \(\Phi\) is constant, as a Fermi level must be in equilibrium. With ideal contacts its total change is \(V_D\). Since \((1/n)\,dn/dx=d(\ln q)/dx\), integration from source to drain gives

\[
V_D=U-q_D+T\ln\frac{U}{q_D}.
\]

As \(q_D\) falls from \(U\) toward zero, the right side rises steadily from zero without limit. Every \(V_D\ge0\) therefore has one positive \(q_D\), and the density never becomes negative.

The slope of the current follows from the two relations:

\[
\frac{dI}{dq_D}=-\frac{W\mu C}{L}(q_D+T),\qquad
\frac{dV_D}{dq_D}=-\frac{q_D+T}{q_D},
\]

\[
\frac{dI}{dV_D}=\frac{W\mu C}{L}\,q_D .
\]

As in (b), the slope is proportional to the density at the drain, but this density now stays positive. To see how small it becomes, write the voltage relation as

\[
\frac{q_D}{T}+\ln\frac{q_D}{T}=\ln\frac{U}{T}-\frac{V_D-U}{T}.
\]

When \(V_D-U\) exceeds \(T\ln(U/T)\) by several \(T\), the right side is well below zero. Then \(q_D\) is much smaller than \(T\), the first term on the left is negligible, and

\[
q_D\simeq U\,e^{-(V_D-U)/T}.
\]

The slope dies out exponentially, and the current rises to the plateau obtained by setting \(q_D\to0\):

\[
I_\infty=\frac{W\mu C}{L}\left(\frac{U^2}{2}+TU\right)=I_{\rm sat}\left(1+\frac{2T}{U}\right).
\]

With diffusion the gradual-channel model thus has a solution for every \(V_D\), and its current saturates. For \(T\ll U\) the plateau is the square-law current.

This does not make the model a faithful picture of the drain end. In the example with \(T=0.025\) eV, \(q\) falls to \(T\) only about 7 Å from the drain on the plateau, far inside the last insulator thickness, where (d) showed the local capacitor to be unreliable. A real drain end needs the two-dimensional field as well.

The exponentially small \(q_D\) must not be taken literally either. The mean electron speed at the drain is \(I/(Wn)\), and in the example it would exceed the speed of light already at \(V_D=5.5\) eV. The plateau current does not depend on how small \(q_D\) is: once \(q_D\ll T\), the terms containing \(q_D\) are negligible in \(I\). A real limit \(v_s\) on the speed does lower it somewhat, by an amount set by how early the speed bends over. With \(F=d\Phi/dx\) and \(v_s=10^5\) m/s, the example loses 0.5% for \(v=\mu F/(1+\mu F/v_s)\) and less than 0.01% for \(v=\mu F/\sqrt{1+(\mu F/v_s)^2}\).

Both relations were tested by integrating the drift-diffusion equation and the change of \(\Phi\) along \(x\), for \(V_D=3\), 5 and 5.1 eV.

## (f) Reading the plateau

**Take \(T=0.025\) eV. How far is the current from its plateau at \(V_D=U\), and how does diffusion change the dependence on gate voltage?**

**Solution.** At \(V_D=U\) the voltage relation reduces to \(q_D=T\ln(U/q_D)\), with solution \(q_D=0.098\) eV. The drain end still holds about 2% of the source density. The shortfall relative to the plateau is

\[
\frac{q_D^2/2+Tq_D}{U^2/2+TU}
=\frac{0.00483+0.00246}{12.5+0.125}\simeq 6\times10^{-4}.
\]

The current is 0.1674 eV/\(\hbar\) at 5 eV, and at both 7.5 and 10 eV it keeps the plateau value, also 0.1674 eV/\(\hbar\) to four digits. The plateau exceeds \(I_{\rm sat}\) by \(2T/U=1\%\). This holds for a nondegenerate gas; if the electrons near the source are partly degenerate, \(D/\mu\) is larger than \(T\) there and the excess is somewhat larger. The flat plateau belongs to the local-capacitor model: by the bound in (d), the two-dimensional field near the drain leaves room for a further rise of a percent or more, which is as large as the diffusion excess.

To see the gate dependence, complete the square in \(U\):

\[
I_\infty=\frac{W\mu C}{2L}\left(U^2+2TU\right)
=\frac{W\mu C}{2L}\left[(U+T)^2-T^2\right].
\]

For \(U\gg T\) the last term is negligible, and \(\sqrt{I_\infty}\) plotted against \(V_G\) is nearly a straight line of slope \(\sqrt{W\mu C/(2L)}\). The slope yields the mobility if \(W\), \(L\) and \(C\) are known. The line extrapolates to zero at \(V_G=V_T-T\), a shift of 0.025 eV. This shift rests on taking the source density to be \(CU\) at every gate voltage, and it should not be read from a measured threshold. A source contact fixes the Fermi level instead, and the part \(T\ln n\) of that level changes by \(T\ln5=0.04\) eV when \(U\) rises from 1 to 5 eV, which is more than the shift itself. The same term lowers the slope, so that a straight-line fit over this range returns a mobility about 2% too low.

The reading fails when \(U\) is comparable with \(T\), since the assumed source density \(CU\) is then no longer a safe description of the onset of charge. It also fails if the mobility depends on density or field, or if much of the added charge is trapped. In those cases \(\mu\) cannot be taken outside the integral of (a), or \(n\) is not the full capacitor charge, and the current need not follow a square law.

## Computed results

```
insulator permittivity kappa: 4
insulator thickness d: 1000 angstrom
channel length L: 100000 angstrom
channel width W: 1e+06 angstrom
mobility mu: 60 angstrom^2/hbar
gate voltage V_G: 6 eV
threshold voltage V_T: 1 eV
gate overdrive U: 5 eV
thermal energy T: 0.025 eV
capacitance per area C: 2.21054e-05 1/(eV angstrom^2)
source density C U: 0.000110527 1/angstrom^2
prefactor W mu C / L: 0.0132632 1/(eV hbar) * eV
drift current, formula, V_D = 1.0 eV: 0.0596846 eV/hbar
drift current, formula, V_D = 2.5 eV: 0.124343 eV/hbar
drift current, formula, V_D = 4.0 eV: 0.159159 eV/hbar
drift current, formula, V_D = 5.0 eV: 0.16579 eV/hbar
drift current, shooting, V_D = 1.0 eV: 0.0596846 eV/hbar
drift current, shooting, V_D = 2.5 eV: 0.124343 eV/hbar
drift current, shooting, V_D = 4.0 eV: 0.159159 eV/hbar
saturation current I_sat: 0.16579 eV/hbar
saturation current I_sat, converted: 40.3556 microampere
rejected parabola at V_D = 7.5 eV: 0.124343 eV/hbar
channel end x/L for I = I_sat: 0.999999
channel end x/L for I = 1.25 I_sat: 0.799999
channel end x/L for 2 U and 4 I_sat: 0.999999
local overdrive u at x/L = 0.5, I = I_sat: 3.53553 eV
local overdrive u at x/L = 0.75, I = I_sat: 2.5 eV
local overdrive u at x/L = 0.96, I = I_sat: 1 eV
source field at saturation U/(2L): 2.5e-05 eV/angstrom
density error 5 d from drain, Laplace: 0.00336642
density error 5 d from drain, formula: 0.00333333
density error 7 d from drain, Laplace: 0.00170857
density error 7 d from drain, formula: 0.00170068
density error 1 d from drain, leading term: 0.0833333
ratio d/L: 0.01
current with diffusion, V_D = 2.5 eV: 0.124595 eV/hbar
current with diffusion, V_D = 5.0 eV: 0.167352 eV/hbar
current with diffusion, V_D = 7.5 eV: 0.167448 eV/hbar
current with diffusion, V_D = 10.0 eV: 0.167448 eV/hbar
drain value q_D at V_D = U: 0.0982436 eV
plateau with diffusion: 0.167448 eV/hbar
relative diffusion correction 2T/U: 0.01
shortfall from plateau at V_D = U: 0.000576791
```
